# Acid Production and pH Drift in Hypophosphite Electroless-Nickel Baths

Whoever calculates the alkali feed of an electroless-nickel bath must decide whether to meter base against the nickel deposited or against all the hypophosphite consumed, part of which goes into making hydrogen. The choice matters when the hydrogen yield varies, because the two amounts then keep no fixed ratio. For a stated bath model, the theorem below gives the proton count on which the choice depends and the pH drift when no base is added.

## Setting and assumptions

Let \(x\) be the nickel deposited, in moles per litre of bath. For each Ni atom deposited, \(y\) P atoms enter the deposit and \(h\) molecules of H₂ escape. The assumptions are:

1. The bath is well mixed, has constant volume, and receives no additions unless stated. The numbers \(y\) and \(h\) are constant.
2. Acid-base and complexation equilibria are fast. Their constants are concentration quotients at bath temperature, and \(\mathrm{pH}=-\log_{10}(H/1\,\mathrm{M})\), with \(H=[\mathrm{H^+}]\).
3. One monobasic acid HL serves as buffer and ligand. Nickel occurs as Ni²⁺ and NiL⁺.
4. Phosphite occurs as H₂PO₃⁻ and HPO₃²⁻. Hypophosphite and sulfate are unprotonated.

Total nickel, ligand and phosphite concentrations are \(N\), \(C\) and \(P\), and \(b=[\mathrm{NiL^+}]\). Write \(OH=[\mathrm{OH^-}]\). The dissociated fractions of free ligand and of phosphite are

\[
f=\frac{K_a}{K_a+H},\qquad \alpha=\frac{K_p}{K_p+H},
\]

where \(K_p\) is the second dissociation constant of phosphorous acid.

**Theorem.** While nickel and hypophosphite remain,

\[
\frac{d\,\mathrm{pH}}{dx}=-\frac{\nu}{\beta},\qquad
\nu=2-y+\alpha s-(1-f)\lambda,\qquad s=1+\frac y2+h,
\]

\[
\beta=\ln 10\left[H+OH+f(1-f)(C-b)+(1-f)^2D+\alpha(1-\alpha)P\right],
\]

\[
D=\left[\frac1b+\frac1{N-b}+\frac1{C-b}\right]^{-1},\qquad \lambda=\frac{D}{N-b}.
\]

Here \(\nu\) is the net number of protons per Ni atom that the buffer must absorb, and \(\beta\) is the strong base needed per unit rise of pH at fixed composition.

## Lemma 1: the proton count

**Lemma.** Before any shift of the solution equilibria, each Ni atom deposited produces \(s\) phosphite ions and \(2-y\) protons, and consumes \(u=s+y\) hypophosphite ions.

**Proof.** Write the overall reaction with unknown coefficients:

\[
\mathrm{Ni^{2+}}+u\,\mathrm{H_2PO_2^-}+w\,\mathrm{H_2O}\to
\mathrm{Ni}+y\,\mathrm P+h\,\mathrm{H_2}+s\,\mathrm{H_2PO_3^-}+p\,\mathrm{H^+}.
\]

Phosphorus conservation gives \(u=s+y\). Charge conservation gives \(2-u=-s+p\), so

\[
p=2-(u-s)=2-y.
\]

Oxygen conservation, \(2u+w=3s\), gives \(w=3s-2(s+y)=s-2y\). Hydrogen conservation then reads

\[
2(s+y)+2(s-2y)=2h+2s+2-y .
\]

The left side is \(4s-2y\). Hence \(2s=2+y+2h\), which is the stated \(s\). ∎

The half-reactions show why \(h\) drops out of \(p\):

\[
\mathrm{H_2PO_2^-+H_2O\to H_2PO_3^-+2H^++2e^-},
\]
\[
\mathrm{Ni^{2+}+2e^-\to Ni},\qquad \mathrm{2H^++2e^-\to H_2},
\]
\[
\mathrm{H_2PO_2^-+2H^++e^-\to P+2H_2O}.
\]

Making one H₂ consumes two protons, but the oxidation that supplies its two electrons releases two. Making one P atom consumes two protons, while the half oxidation that supplies its electron releases one, so codeposited phosphorus lowers the acid yield by one proton per P atom. The proof uses conservation alone and does not require that the surface reaction follow these half-reactions.

## Lemma 2: conservation of the base reserve

**Lemma.** Define

\[
B=OH-H+fC+(1-f)b+\alpha P .
\]

Deposition changes it by \(\Delta B=-(2-y)x\).

**Proof.** Let \(Z\), \(Q\) and \(\Sigma\) be the total sodium, hypophosphite and sulfate concentrations. Free nickel carries charge \(2(N-b)\) and the complex carries \(b\), together \(2N-b\). The free ligand anion has concentration \(f(C-b)\), and phosphite carries \(-(1+\alpha)P\). Electroneutrality is therefore

\[
Z+H+2N-b=OH+f(C-b)+Q+(1+\alpha)P+2\Sigma .
\]

Collect the terms that depend on the equilibria on one side:

\[
OH-H+f(C-b)+b+\alpha P=Z+2N-Q-P-2\Sigma .
\]

The left side is \(B\). On the right, deposition changes \(N\) by \(-x\), \(Q\) by \(-ux\) and \(P\) by \(+sx\), and leaves \(Z\) and \(\Sigma\) alone. Thus

\[
\Delta B=-2x+ux-sx=-(2-y)x,
\]

because \(u-s=y\). ∎

This is the integrated drift law. Given the initial state, it is one equation for the final pH. The quantity \(B\) is the strong acid, in moles per litre, that would give the bath the proton content of the reference forms HL, H₂PO₃⁻ and water. Some HL is still dissociated at that point. Ligand held by nickel counts fully in it, since it takes up a proton once it has been released and protonated.

## Lemma 3: the bound nickel

**Lemma.** With \(K_1=[\mathrm{NiL^+}]/([\mathrm{Ni^{2+}}][\mathrm{L^-}])\) and \(S=N+C+1/(K_1f)\),

\[
b=\frac{S-\sqrt{S^2-4NC}}2,\qquad
\frac{\partial b}{\partial N}=\lambda,\qquad
\frac{\partial b}{\partial\mathrm{pH}}=\ln10\,(1-f)D .
\]

**Proof.** Mass action reads \(b=K_1f(N-b)(C-b)\). Division by \(K_1f\) and expansion give \(b^2-Sb+NC=0\). At \(b=\min(N,C)\) this quadratic equals \(-b/(K_1f)<0\), so that point lies between the two roots. The physical root, which cannot exceed either total, is the lower one.

Take the logarithm of the mass-action equation and differentiate at constant \(C\):

\[
\frac{db}{b}=d\ln f+\frac{dN-db}{N-b}-\frac{db}{C-b}.
\]

Moving the \(db\) terms to the left gives

\[
\frac{db}{D}=d\ln f+\frac{dN}{N-b}.
\]

At fixed pH, \(db/dN=D/(N-b)=\lambda\). For the other derivative, \(dH/d\mathrm{pH}=-\ln10\,H\), so

\[
\frac{df}{d\mathrm{pH}}=\frac{K_a\ln10\,H}{(K_a+H)^2}=\ln10\,f(1-f),
\]

and \(d\ln f=\ln10\,(1-f)\,d\mathrm{pH}\). Substitution at fixed \(N\) completes the proof. ∎

## Proof of the theorem

Differentiate \(B\) with respect to pH at fixed \(N\), \(C\) and \(P\). The water terms contribute \(\ln10\,(OH+H)\), since \(OH\) rises and \(H\) falls with pH. The ligand terms contribute

\[
\frac{\partial}{\partial\mathrm{pH}}[fC+(1-f)b]
=(C-b)\frac{df}{d\mathrm{pH}}+(1-f)\frac{\partial b}{\partial\mathrm{pH}}
\]
\[
=\ln10\left[f(1-f)(C-b)+(1-f)^2D\right].
\]

The phosphite term contributes \(\ln10\,\alpha(1-\alpha)P\), by the same differentiation as for \(f\). The sum is \(\beta\). Changes of composition add \((1-f)\lambda\,dN+\alpha\,dP\), so that

\[
dB=\beta\,d\mathrm{pH}+(1-f)\lambda\,dN+\alpha\,dP .
\]

Along the deposition \(dN=-dx\), \(dP=s\,dx\), and \(dB=-(2-y)dx\) by Lemma 2. Therefore

\[
\beta\,d\mathrm{pH}=-\left[2-y+\alpha s-(1-f)\lambda\right]dx=-\nu\,dx. \qquad ∎
\]

The sign of the drift follows. No term in \(\beta\) is negative, and \(H\) and \(OH\) are positive, so \(\beta>0\). Since \(1/(N-b)\) is one of the three positive terms in \(1/D\), \(0<\lambda<1\), and hence \(\nu>1-y\). Within the model the pH falls whenever \(y<1\).

## Remarks and limits

**Hydrogen.** Compare two baths with the same initial state, \(x\) and \(y\), but different \(h\). Lemma 2 fixes the same final \(B\) for both. Since \(\partial s/\partial h=1\), differentiation at fixed \(x\) gives \(\beta\,d\mathrm{pH}+\alpha x\,dh=0\), or

\[
\frac{\partial\mathrm{pH}}{\partial h}=-\frac{\alpha x}{\beta},
\]

with \(\alpha\) and \(\beta\) taken in the final state. Hydrogen evolution acts on pH through the second dissociation of the extra phosphite. When \(\alpha\ll1\) this releases few protons per H₂, but the pH shift also varies as \(1/\beta\), so for the same \(\alpha x\) it is larger in a weakly buffered bath. Far above the \(\mathrm pK\) values of both phosphite and ligand, \(\alpha\to1\) and \(f\to1\), so

\[
\nu\to2-y+s=3-\frac y2+h .
\]

Each H₂ then brings one additional proton, so within the model a base feed per nickel atom must allow for \(h\). The model omits nickel hydroxide, which a weak ligand such as lactate may not keep from precipitating at such pH. A real alkaline bath needs suitable complexants and a balance that includes them. At low pH, where phosphite and hypophosphite become protonated, assumption 4 fails and the sign found here need not hold.

**A simple buffer.** Let \(K_1\to0\) and \(\alpha\to0\), and neglect the change of \(H-OH\). With \(A_0=fC\) and \(A_0^{\mathrm H}=(1-f)C\) at the start, Lemma 2 says that \((2-y)x\) moles per litre of L⁻ become HL:

\[
\mathrm{pH}=\mathrm pK_a+\log_{10}
\frac{A_0-(2-y)x}{A_0^{\mathrm H}+(2-y)x}.
\]

The finite reserve appears as the limit \(x=A_0/(2-y)\), where the logarithm diverges. Close to it free H⁺ is no longer negligible, and the full balance must be used.

**Replenishment at held pH.** Suppose nickel sulfate and sodium hypophosphite restore \(N\) and \(Q\) at constant volume, and \(n\) moles per litre of NaOH restore the pH. Then \(Z\) rises by \(ux+n\), \(\Sigma\) by \(x\), and \(P\) by \(sx\). The right side of the charge balance changes by

\[
ux+n-sx-2x=n-(2-y)x .
\]

At the original pH and \(N\), \(B\) has changed by \(\alpha sx\). Equating the two gives

\[
n=(2-y+\alpha s)x .
\]

The ligand term is gone, because the added nickel binds the ligand again. If the same refill is made without base, \(B\) stays at its value after deposition while \(N\) rises. Since \(\partial B/\partial N=(1-f)\lambda>0\) and \(\partial B/\partial\mathrm{pH}>0\), the pH must fall further.

## Worked example: a hot lactate bath

The parameters are rough values for an acid lactate bath: 0.10 M nickel, 0.35 M total lactate, 0.28 M hypophosphite, no initial phosphite, and pH 4.8. The constants are \(\mathrm pK_a=3.8\), \(\mathrm pK_p=6.6\), \(\mathrm pK_w=12.4\) and \(K_1=40\ \mathrm{M^{-1}}\). The deposit contains 9 wt% P, so

\[
y=\frac{0.09/30.974}{0.91/58.693}=0.187 .
\]

With \(h=1.2\), \(s=2.294\) and \(u=2.481\). About 40% as many Ni atoms are deposited as hypophosphite ions are consumed.

A loading of 1 dm²/L and a speed of 15 µm/h give \(100\times15\times10^{-4}=0.15\) cm³ of deposit per litre in one hour. At 8 g/cm³ and 91 wt% Ni this is 1.09 g of nickel, or \(x=0.0186\) mol/L.

At the start \(f=0.9091\), \(\alpha=0.0156\), \(b=0.0904\) M and \(\lambda=0.875\). The effective proton number is

\[
\nu=1.813+0.0156(2.294)-0.0909(0.875)=1.77 .
\]

For the capacity, \(C-b=0.2596\) M gives \(f(1-f)(C-b)=0.0215\) M. The other terms are far smaller, and \(\beta=0.0496\) M per pH unit. The initial slope is \(-35.7\) L/mol. Extended over the hour, it predicts pH 4.14, whereas the full balance gives **pH 4.38**, a drop of 0.42. The straight line overstates the drop mainly because \(f(1-f)\) doubles, from 0.083 to 0.165, as the pH approaches \(\mathrm pK_a\).

The final value can be verified by hand. The initial reserve is 0.3264 M, and deposition removes \(1.813\times0.01861=0.0337\) M, leaving 0.2927 M. At pH 4.381, \(f=0.792\) and Lemma 3 gives \(b=0.0731\) M. Then \(fC=0.2772\) M and \((1-f)b=0.0152\) M; phosphite adds 0.0003 M and free H⁺ is smaller still. The sum is 0.2927 M.

The simple buffer formula, applied to the same bath, gives

\[
3.8+\log_{10}\frac{0.3182-0.0337}{0.0318+0.0337}=4.44 .
\]

It is 0.06 too high relative to the full model, which includes nickel binding and phosphite dissociation. Its reserve limit, \(0.3182/1.813=0.176\) mol/L, exceeds the nickel in the bath, so by this formula the nickel would run out before the buffer.

Changing \(h\) from 0 to 3 at fixed \(x\) and \(y\) lowers the final pH by 0.003. At held pH the dose per Ni, \(2-y+\alpha s\), rises by only \(3\alpha=0.047\) over that range of \(h\), whereas the hypophosphite used per Ni rises from 1.28 to 4.28. For this bath, base should therefore be metered against nickel. With replenishment at held pH the dose is \(1.813+0.036=1.85\) mol per mol Ni, or **0.034 mol/L of base per hour**. A refill without base takes the pH from 4.38 to 4.35.

If pH 4.3 is taken as the lower limit, 0.024 mol/L of nickel can be deposited, which takes 1.3 h at the assumed speed. With half the ligand and the same starting pH, the amount is 0.0091 mol/L, less than half as much. Nickel still occupies a large share of the smaller ligand stock: Lemma 3 gives \(b=0.078\) M, so free ligand falls from 0.260 to 0.097 M.

A bath already containing 0.8 M phosphite, adjusted to the same initial pH, ends the hour at 4.45. The phosphite initially adds \(\ln10\,\alpha(1-\alpha)P=0.028\) M per pH unit to \(\beta\). This help fades as the pH falls, since \(\alpha\) is then nearly proportional to \(1/H\). The calculation leaves out precipitation of nickel phosphite.

The drift law was also tested against a separate solution of mass action and full charge balance, at \(x=0.005\), 0.015 and 0.03 mol/L. The three baths had initial pH 4.8, 6.2 and 5.0; \(y=0.187\), 0.05 and 0.30; \(h=1.2\), 3 and 0; and initial phosphite 0, 0.3 and 0.1 M. The largest difference was \(10^{-8}\) in pH. This tests the algebra and integration, not the chemical assumptions.

## What a real bath changes

The chosen concentrations, speed and phosphorus content are illustrative inputs for acid hypophosphite plating, not measurements of a particular bath. An hour without additions is a deliberate simplification, since production baths are commonly replenished, and they often contain several acids and complexants. The following shifts in the one-hour pH were computed one at a time, relative to 4.38 and with the initial pH held at 4.8:

- A second lactate on nickel, with stepwise constant 10 M⁻¹, gives \(-0.06\). With this constant NiL₂ holds about 60% of the nickel at the start, so assumption 3 misses the main form. The nickel deposited down to pH 4.3 falls from 0.024 to 0.020 mol/L (1.1 h), and with half the ligand from 0.0091 to 0.0067 mol/L. The held-pH dose stays at 1.85 mol per mol Ni.
- A lactic \(\mathrm pK_a\) of 4.0 gives \(+0.09\).
- A phosphite \(\mathrm pK_p\) of 6.1 gives \(-0.005\). This constant is uncertain by several tenths: at the ionic strength of the bath, about 0.8 M, a Davies estimate puts the concentration quotient about 0.5 below its dilute value. The results that depend on \(\alpha\) move more than the one-hour pH does. The held-pH dose becomes 1.92, its rise from \(h=0\) to 3 becomes 0.14, the pH effect of that range of \(h\) becomes about 0.01, and the bath with 0.8 M phosphite ends at 4.55. The dose still follows nickel far more closely than hypophosphite.
- Protonation of sulfate, hypophosphite and phosphite, with rough \(\mathrm pK\) values of 2.9, 1.2 and 1.4, gives \(+0.02\).
- A deposit with 11 wt% P throughout, at the same amount of nickel deposited, gives \(+0.01\).
- Evaporation of 5% of the volume gives less than 0.001 in magnitude.

Plating also slows as acid accumulates. If the rate varies as \(H^{-0.3}\), an assumed law, the hour yields 0.0160 mol/L of nickel and ends at pH 4.42. The drift per nickel atom is unchanged in form; the conversion from nickel to time is what changes.

For the layer thickness assumed below, the largest departure found concerns the surface. Consider a steady diffusion layer of thickness \(\delta\) in which all species have the same diffusivity \(D_s\). With zero net current and local neutrality, the diffusion currents cancel and no electric field is needed. Each total concentration then differs from its bulk value by its reaction flux times \(\delta/D_s\), which is the change caused by a local extra deposition

\[
x_{\mathrm{loc}}=\frac{J_{\mathrm{Ni}}\delta}{D_s}.
\]

The loading equals 10 m²/m³, so \(J_{\mathrm{Ni}}=18.61/(3600\times10)=5.17\times10^{-4}\) mol/(m² s). For an assumed \(\delta=50\) µm and \(D_s=2\times10^{-9}\) m²/s, \(x_{\mathrm{loc}}=0.0129\) mol/L. Lemma 2 then gives a surface pH of about 4.5 at the start and 4.2 after one hour. The initial offset of 0.3 is comparable with the bulk drift over the hour, but it is only an estimate: it is set mainly by \(\delta/D_s\). With rough ion-specific diffusivities scaled to about 90 °C (lactate near \(3.5\times10^{-9}\) m²/s) and migration included, it is about 0.2 for 50 µm and 0.05 for 10 µm, the latter smaller than the effect of the \(\mathrm pK_a\) change listed above. The offset leaves the bulk proton count intact for given \(y\) and \(h\), but those two numbers are set at the surface. They should be measured under the actual agitation and loading before the law is used to set a feed. The numerical output lists the remaining values.

## Computed values

```
Initial nickel: 0.1 M
Total lactate: 0.35 M
Initial hypophosphite: 0.28 M
Initial pH: 4.8
Lactic acid pKa: 3.8
Phosphite second pKa: 6.6
Water pKw: 12.4
NiL+ binding constant K1: 40 1/M
Phosphorus in deposit: 9 wt%
P/Ni atomic ratio y: 0.1874
H2/Ni ratio h: 1.2
Plating speed: 15 um/h
Bath loading: 1 dm2/L
Deposit density: 8 g/cm3
Nickel deposited in 1 h: 0.01861 mol/L
Hypophosphite used per Ni u: 2.481
Phosphite made per Ni s: 2.294
Protons per Ni before equilibria: 1.813
Initial ligand fraction f: 0.9091
Initial phosphite fraction alpha: 0.0156
Initial bound nickel b: 0.09042 M
Initial ligand release lambda: 0.875
Initial effective protons nu: 1.769
Initial buffer capacity beta: 0.04959 M/pH
Initial base reserve B: 0.3264 M
Initial slope dpH/dx: -35.67 L/mol
Linear estimate of pH at 1 h: 4.136
Full model pH at 1 h: 4.381
Full model pH change at 1 h: -0.4189
Simple buffer formula pH at 1 h: 4.437
pH at 1 h with h=0: 4.3824
pH at 1 h with h=3: 4.3793
pH after refill without base: 4.348
Base per Ni at held pH with refill: 1.848
Base for 1 h at held pH: 0.03439 mol/L
Ni deposited to pH 4.3: 0.02425 mol/L
Time to pH 4.3: 1.303 h
Ni to pH 4.3, half ligand: 0.009101 mol/L
pH at 1 h, 0.8 M old phosphite: 4.449
Shift: side protonation: 0.019 pH
Shift: 1:2 complex, K2=10/M: -0.057 pH
Shift: 11 wt% P: 0.0082 pH
Shift: lactic pKa 4.0: 0.094 pH
Shift: 5% evaporation: -0.00074 pH
Assumed rate exponent in 1/[H+]: 0.3
pH at 1 h with slowing rate: 4.423
Ni in 1 h with slowing rate: 0.01602 mol/L
Assumed diffusion layer: 50 um
Assumed common diffusivity: 2e-09 m2/s
Local extra nickel depletion: 0.01292 mol/L
Estimated surface pH at start: 4.477
Estimated surface pH at 1 h: 4.209
Largest drift-law test error: 1e-08 pH
```
